**Percolation threshold of randomly placed 20 µm nanowires**

Widthless wires of length $L$ first connect a large film at areal density $n_c=C/L^2$ with $C\approx5.637$, which gives about 0.0141 per µm² for $L=20$ µm. The program adds wires at random to square patches and records the density at which opposite edges are first joined. It asserts that the median for 400 µm patches agrees with the formula within 3 %, and the output gives $nL^2=5.63$. It also asserts that larger patches connect less often below threshold and more often above it, and that doubling the wire length in the same 400 µm patch divides the threshold by four within 6 %. The output ratio is 4.02; a small excess over 4 is expected, because the patch is then only half as many wire lengths across. The mean contact area $2L^2/\pi$ is tested by random trials, and the contact area of wires with diameter $D$ by direct geometry. For unequal lengths and for partial alignment, the ratio of the simulated threshold to that of equal, randomly directed wires is asserted to lie within 7 % of the ratio estimated by counting contacts. For partial alignment the simulated threshold is the average of the medians along and across the preferred direction; the median along it is lower than the one across it. For 20 % dead contacts the simulated rise is 14 %, below the 25 % that follows from removing 20 % of the wires.

## Program and output

```python
# Result under test: randomly placed and oriented widthless wires of length L
# first connect a large film at areal density n_c = C / L^2, with C near 5.637.
# For L = 20 um this is about 0.014 wires per um^2.
# Symbols: n = wires per um^2, L = wire length (um), D = wire diameter (um),
# reduced density = n * (mean length)^2, patch = square film between electrodes.
import numpy as np
from scipy.spatial import cKDTree, ConvexHull

rng = np.random.default_rng(12345)
C = 5.637                 # supplied criterion, checked below by simulation
L = 20.0                  # um
D = 0.060                 # um, rough typical diameter
silver_density = 10.5     # g/cm^3, rough value


def crossing(ci, cj, ui, uj, hi, hj):
    """Return whether segments cross, and the crossing point of their lines."""
    d = cj - ci
    det = ui[:, 0] * uj[:, 1] - ui[:, 1] * uj[:, 0]
    s = (d[:, 0] * uj[:, 1] - d[:, 1] * uj[:, 0]) / det
    t = (d[:, 0] * ui[:, 1] - d[:, 1] * ui[:, 0]) / det
    return (np.abs(s) < hi) & (np.abs(t) < hj), ci + s[:, None] * ui


def spanning_densities(side, lengths, samples, top,
                       half_angle=np.pi / 2, alive=1.0):
    """Density (per um^2) at which each patch first spans, in x and in y.

    Wires are cut at the patch edges. 'top' is the largest reduced density
    tried; a patch that has not spanned by then is recorded as infinity.
    """
    longest = max(lengths)
    margin = longest / 2
    area = (side + 2 * margin) ** 2
    count = int(top / np.mean(lengths) ** 2 * area)
    first = np.full((samples, 2), np.inf)
    for sample in range(samples):
        centre = rng.uniform(-margin, side + margin, (count, 2))
        angle = rng.uniform(-half_angle, half_angle, count)
        u = np.column_stack((np.cos(angle), np.sin(angle)))
        half = rng.choice(lengths, count) / 2
        touch = np.zeros(count, dtype=int)
        bit = 1
        for axis in (0, 1):
            for wall in (0.0, side):
                s = (wall - centre[:, axis]) / u[:, axis]
                other = centre[:, 1 - axis] + s * u[:, 1 - axis]
                hit = (np.abs(s) < half) & (other > 0) & (other < side)
                touch[hit] |= bit
                bit *= 2
        pairs = cKDTree(centre).query_pairs(longest, output_type='ndarray')
        i, j = pairs[:, 0], pairs[:, 1]
        meet, point = crossing(centre[i], centre[j], u[i], u[j],
                               half[i], half[j])
        meet &= np.all((point > 0) & (point < side), axis=1)
        if alive < 1:
            meet &= rng.random(len(meet)) < alive
        i, j = i[meet], j[meet]
        later = np.maximum(i, j)
        order = np.argsort(later)
        parent = list(range(count))
        mask = touch.tolist()
        found_x = found_y = False
        for a, b, k in zip(i[order].tolist(), j[order].tolist(),
                           later[order].tolist()):
            while parent[a] != a:
                parent[a] = parent[parent[a]]
                a = parent[a]
            while parent[b] != b:
                parent[b] = parent[parent[b]]
                b = parent[b]
            if a == b:
                continue
            parent[a] = b
            m = mask[a] | mask[b]
            mask[b] = m
            if not found_x and m & 3 == 3:
                first[sample, 0] = (k + 1) / area
                found_x = True
            if not found_y and m & 12 == 12:
                first[sample, 1] = (k + 1) / area
                found_y = True
            if found_x and found_y:
                break
    return first


def threshold(first):
    return float(np.mean(np.median(first, axis=0)))


# Mean area in which a second centre makes a crossing, by random trials
trials = 400000
contact_area = {}
for length in (10.0, 20.0):
    a1, a2 = rng.uniform(0, np.pi, (2, trials))
    shift = rng.uniform(-length, length, (trials, 2))
    met, _ = crossing(np.zeros((trials, 2)), shift,
                      np.column_stack((np.cos(a1), np.sin(a1))),
                      np.column_stack((np.cos(a2), np.sin(a2))),
                      length / 2, length / 2)
    contact_area[length] = met.mean() * (2 * length) ** 2
    # sampling error is about 0.4 percent
    assert abs(contact_area[length] / (2 * length**2 / np.pi) - 1) < 0.02

# Main result: spanning of patches of growing size
runs = {100.0: spanning_densities(100.0, [L], 240, 10.0),
        200.0: spanning_densities(200.0, [L], 240, 9.5),
        400.0: spanning_densities(400.0, [L], 160, 7.6)}
n_c = C / L**2
n_sim = threshold(runs[400.0])
# sampling error and finite-patch shift are each below 1 percent
assert abs(n_sim / n_c - 1) < 0.03
assert n_sim * L**2 > np.pi / 2
low, high = 4.7, 6.6
chance = {side: [float(np.mean(f * L**2 <= x)) for x in (low, C, high)]
          for side, f in runs.items()}
assert chance[400.0][0] < chance[100.0][0]
assert chance[400.0][2] > chance[100.0][2]

# Inverse-square law: wires of twice the length in the same 400 um patch
n_long = threshold(spanning_densities(400.0, [2 * L], 240, 9.5))
assert abs(n_sim / n_long / 4 - 1) < 0.06

# Neglected effects, each compared with equal wires in a 200 um patch
base = threshold(runs[200.0])
mix = [12.0, 28.0]
mix_sim = threshold(spanning_densities(200.0, mix, 240, 9.5)) / base
mix_rule = np.mean(mix) ** 2 / np.mean(np.square(mix))
assert abs(mix_sim / mix_rule - 1) < 0.07   # the rule is approximate

limit = np.pi / 3
aligned_sim = threshold(
    spanning_densities(200.0, [L], 240, 11.0, half_angle=limit)) / base
w = 2 * limit
mean_sine = 2 * (w - np.sin(w)) / w**2
b1, b2 = rng.uniform(-limit, limit, (2, trials))
assert abs(np.abs(np.sin(b1 - b2)).mean() / mean_sine - 1) < 0.01
aligned_rule = (2 / np.pi) / mean_sine
assert abs(aligned_sim / aligned_rule - 1) < 0.07   # the rule is approximate

alive = 0.8
dead_sim = threshold(
    spanning_densities(200.0, [L], 240, 11.0, alive=alive)) / base
assert 1.0 < dead_sim < 1.04 / alive   # 4 percent allows for sampling error


def excluded(width):
    return 2 * L * width + 2 / np.pi * (L + width) ** 2


corners = np.array([[x * L / 2, y * D / 2] for x in (-1, 1) for y in (-1, 1)])
areas = []
for angle in (np.arange(720) + 0.5) * np.pi / 720:
    c, s = np.cos(angle), np.sin(angle)
    turned = corners @ np.array([[c, s], [-s, c]])
    sums = (corners[:, None, :] + turned[None, :, :]).reshape(-1, 2)
    areas.append(ConvexHull(sums).volume)   # in two dimensions this is area
assert abs(np.mean(areas) / excluded(D) - 1) < 1e-4
width_drop = 1 - excluded(0.0) / excluded(D)
gap = 0.001   # um, rough tunnelling range
gap_drop = 1 - excluded(D) / excluded(D + gap)

p10, p90 = np.percentile(runs[400.0], [10, 90], method='nearest')
film = n_c * L * np.pi * D**2 / 4   # um of solid silver

print(f"Criterion C = n_c L^2: {C:.3f}")
print(f"Wire length: {L:.0f} um; diameter: {D*1000:.0f} nm")
print(f"Silver density (rough): {silver_density:.1f} g/cm^3")
print(f"Threshold density n_c: {n_c:.5f} per um^2")
print(f"Threshold density n_c: {n_c*1e8:.3g} per cm^2")
print(f"Mean area per wire at threshold: {1/n_c:.1f} um^2")
print(f"Contact area 2L^2/pi: {2*L**2/np.pi:.1f} um^2")
print(f"Contact area by random trials: {contact_area[L]:.1f} um^2")
print(f"Mean contacts per wire at threshold: {2*C/np.pi:.2f}")
print(f"Lower bound on n L^2 (pi/2): {np.pi/2:.3f}")
print(f"Lower bound on density: {np.pi/2/L**2:.5f} per um^2")
for side, f in runs.items():
    print(f"Patch {side:.0f} um: patches simulated: {len(f)}")
    print(f"  median spanning density: {threshold(f):.5f} per um^2")
    print(f"  median times L^2: {threshold(f)*L**2:.2f}")
    q = chance[side]
    print(f"  spanning chance at n L^2 = {low}, {C}, {high}: "
          f"{q[0]:.2f}, {q[1]:.2f}, {q[2]:.2f}")
print(f"40 um wires, 400 um patch, median: {n_long:.5f} per um^2")
print(f"Density ratio, 20 um to 40 um wires: {n_sim/n_long:.2f}")
print(f"Covered area fraction n_c L D: {100*n_c*L*D:.2f} %")
print(f"Silver mass at threshold: {film*silver_density*1000:.1f} mg/m^2")
print("Neglected effects (change of threshold density):")
print(f"400 um patch, 10 % of patches span by: {p10:.5f} per um^2")
print(f"400 um patch, 90 % of patches span by: {p90:.5f} per um^2")
print(f"Lengths 12 and 28 um, simulated: {100*(mix_sim-1):+.0f} %")
print(f"Lengths 12 and 28 um, estimate: {100*(mix_rule-1):+.0f} %")
print(f"Directions within 60 deg, simulated: {100*(aligned_sim-1):+.0f} %")
print(f"Directions within 60 deg, estimate: {100*(aligned_rule-1):+.0f} %")
print(f"20 % dead contacts, simulated: {100*(dead_sim-1):+.0f} %")
print(f"20 % of wires removed, exact: {100*(1/alive-1):+.0f} %")
print(f"Finite wire width, estimate: {-100*width_drop:+.1f} %")
print(f"Tunnelling over 1 nm, estimate: {-100*gap_drop:+.3f} %")
print("success")
```

Output:

```
Criterion C = n_c L^2: 5.637
Wire length: 20 um; diameter: 60 nm
Silver density (rough): 10.5 g/cm^3
Threshold density n_c: 0.01409 per um^2
Threshold density n_c: 1.41e+06 per cm^2
Mean area per wire at threshold: 71.0 um^2
Contact area 2L^2/pi: 254.6 um^2
Contact area by random trials: 255.1 um^2
Mean contacts per wire at threshold: 3.59
Lower bound on n L^2 (pi/2): 1.571
Lower bound on density: 0.00393 per um^2
Patch 100 um: patches simulated: 240
  median spanning density: 0.01394 per um^2
  median times L^2: 5.58
  spanning chance at n L^2 = 4.7, 5.637, 6.6: 0.19, 0.53, 0.82
Patch 200 um: patches simulated: 240
  median spanning density: 0.01402 per um^2
  median times L^2: 5.61
  spanning chance at n L^2 = 4.7, 5.637, 6.6: 0.05, 0.53, 0.94
Patch 400 um: patches simulated: 160
  median spanning density: 0.01408 per um^2
  median times L^2: 5.63
  spanning chance at n L^2 = 4.7, 5.637, 6.6: 0.00, 0.50, 0.99
40 um wires, 400 um patch, median: 0.00350 per um^2
Density ratio, 20 um to 40 um wires: 4.02
Covered area fraction n_c L D: 1.69 %
Silver mass at threshold: 8.4 mg/m^2
Neglected effects (change of threshold density):
400 um patch, 10 % of patches span by: 0.01283 per um^2
400 um patch, 90 % of patches span by: 0.01536 per um^2
Lengths 12 and 28 um, simulated: -12 %
Lengths 12 and 28 um, estimate: -14 %
Directions within 60 deg, simulated: +13 %
Directions within 60 deg, estimate: +14 %
20 % dead contacts, simulated: +14 %
20 % of wires removed, exact: +25 %
Finite wire width, estimate: -1.5 %
Tunnelling over 1 nm, estimate: -0.025 %
success
```
